# London Correction to Donor-Acceptor Photon Energies for Distant Hydrogenic Centres: a program that tests the result

```python
"""Donor-acceptor photon energy with the London correction.
Result under test, for separation R much larger than the orbital radii:
  h nu = E_g - E_D - E_A + K/R - C6/R^6,   C6 = s K aD^3 aA^3/(aD+aA) > 0
K = e^2/(4 pi eps), aD and aA = Bohr radii of donor electron and acceptor hole,
E_D = K/(2 aD), E_A = K/(2 aA); s is a pure number between 12 and 16.
Independent road: the electron-hole Hamiltonian with its full Coulomb
interaction is solved in a Gaussian product basis of s, p and d functions
(no multipole expansion).
Scaled units in that solver: K = 1, aD = 1, donor electron mass = 1.
"""
from math import comb, factorial
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.optimize import minimize
from pyscf import gto


def pseudostates(l, size=8):
    """Excitation energies and 2^l-pole moments of hydrogen (K = a = 1)."""
    def G(p):
        return factorial(p) / 2.0 ** (p + 1)
    powers = [l + 1 + k for k in range(size)]
    S = np.array([[G(n + m) for m in powers] for n in powers])
    H = np.array([[0.5 * (n * m * G(n + m - 2) - (n + m) * G(n + m - 1)
                          + G(n + m) + l * (l + 1) * G(n + m - 2))
                   - G(n + m - 1) for m in powers] for n in powers])
    q = np.array([2 * G(n + 1 + l) for n in powers]) / np.sqrt(2 * l + 1)
    d = 1 / np.sqrt(np.diag(S))
    energy, C = eigh(H * np.outer(d, d), S * np.outer(d, d))
    return energy + 0.5, C.T @ (q * d)


def dispersion(l1, l2, aD, aA, size=8):
    """Coefficient of -K/R^(2 l1 + 2 l2 + 2), summed over states."""
    e1, q1 = pseudostates(l1, size)
    e2, q2 = pseudostates(l2, size)
    strength = np.outer((q1 * aD ** l1) ** 2, (q2 * aA ** l2) ** 2)
    gaps = e1[:, None] / aD + e2[None, :] / aA
    return comb(2 * l1 + 2 * l2, 2 * l1) * np.sum(strength / gaps)


def s_factor(aD, aA, size=8):
    return dispersion(1, 1, aD, aA, size) * (aD + aA) / (aD * aA) ** 3


def penetration(R, aD, aA):
    """First-order energy / K: acceptor charges in the neutral donor's field."""
    def F(r):
        return -(aD / 4) * (3 + 2 * r / aD) * np.exp(-2 * r / aD)

    def shell(t):
        mean = (F(R + t) - F(abs(R - t))) / (2 * R * t)
        return 4 * t * t / aA ** 3 * np.exp(-2 * t / aA) * mean
    cloud = (quad(shell, 0, R, epsabs=0, epsrel=1e-9, limit=200)[0]
             + quad(shell, R, R + 30 * aA, epsabs=0, epsrel=1e-9,
                    limit=200)[0])
    return cloud - (1 / R + 1 / aD) * np.exp(-2 * R / aD)


def full_pair(R, mass_ratio, sizes=(8, 6, 4)):
    """Energy shift of the neutral pair, and its first-order part."""
    ranges = [(0.04, 18.0), (0.03, 1.6), (0.05, 0.6)]

    def shells(scale):
        return [[l, [float(x * scale), 1.0]] for l in range(3)
                for x in np.geomspace(*ranges[l], sizes[l])]
    mol = gto.M(atom=[['H1', (0, 0, 0)], ['H2', (0, 0, R)]], unit='Bohr',
                basis={'H1': shells(1.0), 'H2': shells(mass_ratio ** 2)},
                verbose=0)
    where = mol.aoslice_by_atom()
    nsh, n = int(where[0][1]), int(where[0][3])
    m = mol.nao - n
    S, T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
    with mol.with_rinv_origin((0, 0, 0)):
        invD = mol.intor('int1e_rinv')
    with mol.with_rinv_origin((0, 0, R)):
        invA = mol.intor('int1e_rinv')
    eE, CE = eigh((T - invD)[:n, :n], S[:n, :n])
    eH, CH = eigh((T / mass_ratio - invA)[n:, n:], S[n:, n:])
    g = mol.intor('int2e', shls_slice=(0, nsh, 0, nsh, nsh, mol.nbas,
                                       nsh, mol.nbas)).reshape(n, n, m, m)
    g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', g, CE, CE, CH, CH, optimize=True)
    H = -g.transpose(0, 2, 1, 3).reshape(n * m, n * m)
    H += np.kron(CE.T @ invA[:n, :n] @ CE, np.eye(m))
    H += np.kron(np.eye(n), CH.T @ invD[n:, n:] @ CH)
    bare = (eE - eE[0])[:, None] + (eH - eH[0])[None, :]
    H[np.diag_indices(n * m)] += bare.ravel() - 1 / R
    # The Cholesky factor exists only if no state lies below -0.02.
    shifted = H.copy()
    shifted[np.diag_indices(n * m)] += 0.02
    factor = cho_factor(shifted, overwrite_a=True)
    x = np.zeros(n * m)
    x[0] = 1.0
    for _ in range(12):
        x = cho_solve(factor, x)
        x /= np.linalg.norm(x)
    return x @ (H @ x), H[0, 0]


# Leading term of the full Coulomb interaction, by symbolic expansion.
t, b, c = sp.symbols('t b c')
x, y, z, X, Y, Z = sp.symbols('x y z X Y Z')
inverse = sp.series((1 + 2 * b * t + c * t ** 2) ** sp.Rational(-1, 2),
                    t, 0, 3).removeO()


def inverse_distance(dx, dy, dz):
    return t * inverse.subs({b: dz, c: dx ** 2 + dy ** 2 + dz ** 2})


V = (inverse_distance(-x, -y, -z) + inverse_distance(X, Y, Z)
     - inverse_distance(X - x, Y - y, Z - z) - t)
assert sp.expand(V + t ** 3 * (x * X + y * Y - 2 * z * Z)) == 0

# Static polarizability, bounds on s, and its limits.
gap1, mom1 = pseudostates(1)
alpha = 2 * np.sum(mom1 ** 2 / gap1)
assert abs(alpha - 4.5) < 1e-6
scan = [s_factor(1.0, r) for r in np.geomspace(1e-3, 1, 25)]
assert min(scan) > 12 and max(scan) < 16
assert abs(scan[0] - 13.5) < 0.03
s_equal = s_factor(1.0, 1.0)

# Example: silicon, rough values typical of a phosphorus-aluminium pair.
Eg, ED, EA, eps_r, R0, temp = 1170.0, 45.0, 70.0, 11.7, 12.0, 4.2
K = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e12   # meV nm
aD, aA = K / (2 * ED), K / (2 * EA)                         # nm
ratio = aD / aA
s = s_factor(aD, aA)
C6 = K * dispersion(1, 1, aD, aA)
C8 = K * (dispersion(1, 2, aD, aA) + dispersion(2, 1, aD, aA))
C10_22 = K * dispersion(2, 2, aD, aA)
C10 = C10_22 + K * (dispersion(1, 3, aD, aA) + dispersion(3, 1, aD, aA))
C6_london = 1.5 * (alpha * aD ** 3) * (alpha * aA ** 3) * ED * EA / (ED + EA)
s_london = C6_london * (aD + aA) / (K * (aD * aA) ** 3)
assert abs(s_london - 243 / 16) < 1e-4 and C6_london > C6
s_change = abs(s_factor(aD, aA, 6) - s)
assert s_change < 1e-3

# Full interaction against the derived coefficient, power and sign.
distances = [6.0, 8.0, 12.0, 20.0, 30.0]
full, first = {}, {}
for R in distances:
    shift, mean = full_pair(R / aD, ratio)
    full[R], first[R] = shift * K / aD, mean * K / aD
pen = {R: K * penetration(R, aD, aA) for R in distances}
# Gaussian tails limit the agreement of the first-order energy.
assert abs(first[6.0] / pen[6.0] - 1) < 0.05
assert all(full[R] < 0 for R in (12.0, 20.0, 30.0))
y1, y2 = -full[20.0] * 20.0 ** 6, -full[30.0] * 30.0 ** 6
C6_full = (y2 * 30.0 ** 2 - y1 * 20.0 ** 2) / (30.0 ** 2 - 20.0 ** 2)
assert abs(C6_full / C6 - 1) < 0.01
slope = -np.log(full[30.0] / full[20.0]) / np.log(30.0 / 20.0)
assert 6.0 < slope < 6.2
# The Gaussian basis has s, p and d functions, hence this part of C10 only.
series = pen[R0] - C6 / R0 ** 6 - C8 / R0 ** 8 - C10_22 / R0 ** 10
assert abs(full[R0] / series - 1) < 0.04
small = full_pair(R0 / aD, ratio, (6, 4, 3))[0] * K / aD
basis_change = 100 * abs(small / full[R0] - 1)
assert basis_change < 5

# Photon energy.
coulomb, london = K / R0, C6 / R0 ** 6
photon_coulomb = Eg - ED - EA + coulomb
photon = photon_coulomb - london
hc = const.h * const.c / const.e * 1e12                      # meV nm

# Anisotropic donor mass: variational one-valley effective-mass donor.
h0 = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e21      # meV nm^2
nodes, weights = np.polynomial.legendre.leggauss(60)
mu, weights = (nodes + 1) / 2, weights / 2


def valley_donor(mt, ml):
    def energy(logs):
        a, bb = np.exp(logs)
        inv = np.sum(weights / np.sqrt(a * a * (1 - mu ** 2) + (bb * mu) ** 2))
        return h0 * (2 / (mt * a * a) + 1 / (ml * bb * bb)) / 3 - K * inv
    best = minimize(energy, np.log([2.0, 1.5]), method='Nelder-Mead',
                    options={'xatol': 1e-9, 'fatol': 1e-10, 'maxiter': 2000})
    return -best.fun, np.exp(best.x)


def C6_trial(widths, kinetic):
    """Orientation-averaged estimate from the trial function (1 + f V)."""
    return sum(2 * K ** 2 * w ** 4 * aA ** 4
               / (h * aA ** 2 + K * aA / 2 * w ** 2)
               for w, h in zip(widths, kinetic))


iso_test = valley_donor(0.3, 0.3)[0]
assert abs(iso_test / (K ** 2 * 0.3 / (4 * h0)) - 1) < 1e-6
mt, ml = 0.19, 0.92
E_valley, (a_t, a_l) = valley_donor(mt, ml)
C6_valley = C6_trial([a_t, a_t, a_l], [h0 / mt, h0 / mt, h0 / ml])
a_same = K / (2 * E_valley)
C6_same = C6_trial([a_same] * 3, [K * a_same / 2] * 3)
C6_iso = C6_trial([aD] * 3, [K * aD / 2] * 3)
assert C6_iso < C6

# Other neglected effects.
wide = dispersion(1, 1, 1.2 * aD, 1.2 * aA) * K / C6
d_stray = 100.0
stray = K * (1 / (d_stray - R0 / 2) - 1 / (d_stray + R0 / 2))
eps_error = coulomb - coulomb / 1.01
kT = const.k * temp / const.e * 1e3
valley_split = 12.0
excited = 5 * np.exp(-valley_split / kT)

print(f"gap (rough input): {Eg/1000:.2f} eV")
print(f"donor, acceptor binding (rough inputs): {ED:.0f}, {EA:.0f} meV")
print(f"relative permittivity (rough input): {eps_r:.1f}")
print(f"separation R: {R0:.0f} nm; temperature: {temp:.1f} K")
print(f"K = e^2/(4 pi eps): {K:.2f} meV nm")
print(f"donor radius aD: {aD:.3f} nm; acceptor radius aA: {aA:.3f} nm")
print(f"R/aD: {R0/aD:.2f}; R/aA: {R0/aA:.2f}")
print(f"polarizability/(4 pi eps a^3): {alpha:.4f}")
print(f"s, equal radii: {s_equal:.4f}; s, aA/aD = 0.001: {scan[0]:.3f}")
print(f"s, this pair: {s:.4f}; London mean-energy s: {s_london:.4f}")
print(f"change of s, 6 to 8 radial functions: {s_change:.1e}")
print(f"C6: {C6:.1f} meV nm^6; London mean-energy C6: {C6_london:.1f} meV nm^6")
print(f"C6 from full interaction: {C6_full:.1f} meV nm^6")
print(f"local power of R from full interaction, 20-30 nm: {slope:.3f}")
print(f"Coulomb shift +K/R: {coulomb:.3f} meV")
print(f"London shift -C6/R^6: {-london*1000:.4f} micro-eV")
print(f"photon energy without London term: {photon_coulomb/1000:.10f} eV")
print(f"photon energy with London term: {photon/1000:.10f} eV")
print(f"vacuum wavelength: {hc/photon:.2f} nm")
print(f"wavelength increase by London term: {hc/photon-hc/photon_coulomb:.2e} nm")
print("R (nm) | full shift in s,p,d basis (too weak at small R) | first order | -C6/R^6  (all micro-eV)")
for R in distances:
    print(f"{R:.0f} | {full[R]*1e3:.5f} | {pen[R]*1e3:.3e} | "
          f"{-C6/R**6*1e3:.5f}")
print(f"series through computed s,p,d terms at R: {series*1e3:.5f} micro-eV")
print(f"full-shift change, smaller to larger s,p,d basis: {basis_change:.2f} %")
print(f"C8 term / C6 term at R: {C8/(C6*R0**2):.3f}")
print(f"C10 term / C6 term at R: {C10/(C6*R0**4):.3f}")
print(f"penetration / C6 term at R: {pen[R0]/london:.4f}")
print(f"silicon masses mt, ml (rough inputs): {mt:.2f}, {ml:.2f} m0")
print(f"one-valley donor binding (variational): {E_valley:.2f} meV")
print(f"its transverse, longitudinal radii: {a_t:.2f}, {a_l:.2f} nm")
print(f"C6 ratio (trial estimates), anisotropic/isotropic at same binding: {C6_valley/C6_same:.3f}")
print(f"C6 ratio (trial estimates), one-valley donor/example donor: {C6_valley/C6_iso:.2f}")
print(f"C6 ratio if both radii are 20% larger: {wide:.3f}")
print(f"Coulomb change for 1% larger permittivity: {-eps_error:.3f} meV")
print(f"shift by ionised centre on axis at {d_stray:.0f} nm: {stray:.3f} meV (size)")
print(f"kT: {kT:.3f} meV; valley-orbit gap (rough input): {valley_split:.0f} meV")
print(f"excited/ground donor population: {excited:.1e}")
print(f"tunnelling factor exp(-2R/aD): {np.exp(-2*R0/aD):.1e}")
print(f"lowest pair excitation / gap: {0.75*(ED+EA)/Eg:.3f}")
print("done: every assertion held")
```

Output:

```
gap (rough input): 1.17 eV
donor, acceptor binding (rough inputs): 45, 70 meV
relative permittivity (rough input): 11.7
separation R: 12 nm; temperature: 4.2 K
K = e^2/(4 pi eps): 123.07 meV nm
donor radius aD: 1.367 nm; acceptor radius aA: 0.879 nm
R/aD: 8.78; R/aA: 13.65
polarizability/(4 pi eps a^3): 4.5000
s, equal radii: 12.9981; s, aA/aD = 0.001: 13.497
s, this pair: 13.0175; London mean-energy s: 15.1875
change of s, 6 to 8 radial functions: 4.9e-07
C6: 1239.0 meV nm^6; London mean-energy C6: 1445.5 meV nm^6
C6 from full interaction: 1241.2 meV nm^6
local power of R from full interaction, 20-30 nm: 6.087
Coulomb shift +K/R: 10.256 meV
London shift -C6/R^6: -0.4149 micro-eV
photon energy without London term: 1.0652561577 eV
photon energy with London term: 1.0652557428 eV
vacuum wavelength: 1163.89 nm
wavelength increase by London term: 4.53e-04 nm
R (nm) | full shift in s,p,d basis (too weak at small R) | first order | -C6/R^6  (all micro-eV)
6 | -14.30131 | 1.950e+01 | -26.55505
8 | -5.26822 | 1.142e+00 | -4.72623
12 | -0.49296 | 3.557e-03 | -0.41492
20 | -0.02069 | 3.127e-08 | -0.01936
30 | -0.00175 | 1.431e-14 | -0.00170
series through computed s,p,d terms at R: -0.49030 micro-eV
full-shift change, smaller to larger s,p,d basis: 0.52 %
C8 term / C6 term at R: 0.178
C10 term / C6 term at R: 0.046
penetration / C6 term at R: 0.0086
silicon masses mt, ml (rough inputs): 0.19, 0.92 m0
one-valley donor binding (variational): 29.61 meV
its transverse, longitudinal radii: 2.44, 1.40 nm
C6 ratio (trial estimates), anisotropic/isotropic at same binding: 1.043
C6 ratio (trial estimates), one-valley donor/example donor: 2.78
C6 ratio if both radii are 20% larger: 2.488
Coulomb change for 1% larger permittivity: -0.102 meV
shift by ionised centre on axis at 100 nm: 0.148 meV (size)
kT: 0.362 meV; valley-orbit gap (rough input): 12 meV
excited/ground donor population: 2.0e-14
tunnelling factor exp(-2R/aD): 2.4e-08
lowest pair excitation / gap: 0.074
done: every assertion held
```
